**Dwell-time ratio of a trap between channel and gate**

The program tests $R=\tau_c/\tau_e=[\Gamma_c(1-f_c)+\Gamma_g(1-f_g)]/[\Gamma_cf_c+\Gamma_gf_g]$, where $\tau_c$ and $\tau_e$ are the mean empty and filled times, $\Gamma_c$ and $\Gamma_g$ the tunnel rates to channel and gate, and $f_c$ and $f_g$ the Fermi occupations at the trap energy. It asserts that one-body quantum dynamics of a level coupled to two discretized bands agrees with the rate formulas within 3% for each biased rate and 4% for the ratios; the biased ratios are 0.8256 and 0.8242. A simulated telegraph trace is compared with the predicted dwell times, gate share of emissions and net current. Quadrature tests the barrier exponents, and finite differences test the slopes in energy and voltage. Further assertions cover the cold limit $R\to\Gamma_g/\Gamma_c$ and detailed balance with the channel in a one-mode phonon model. For the example at 2 V and 300 K, the output gives $R=2.07$ against a channel Boltzmann factor of 0.56, and an apparent depth of 0.72 nm for a trap at 1.75 nm. The rough phonon estimate raises $R$ to 10.5, so the elastic example is not a prediction for a measured device.

## Check in Python

```python
"""Random telegraph noise of a spinless trap coupled to channel and gate.

Result under test: with elastic tunnel rates Gc (channel) and Gg (gate) and
Fermi occupations fc, fg at the trap energy E,
    tau_c/tau_e = [Gc(1-fc) + Gg(1-fg)] / [Gc fc + Gg fg],
tau_c = mean empty time, tau_e = mean filled time. Under bias this is a
weighted average of two Boltzmann factors, not a single one.
Energies are in eV from the channel Fermi level, lengths in nm, and
V is the gate-channel voltage, equal here to the oxide voltage drop.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh, expm
from scipy.special import expit

# Gaussian constants
HBAR = sc.hbar * 1e7              # erg s
MASS = sc.m_e * 1e3               # g
CHARGE = sc.e * sc.c * 10         # esu
EV = sc.e * 1e7                   # erg per eV
STATVOLT = 1e6 / sc.c             # statvolt per volt
KB = sc.k / sc.e                  # eV/K

# Model parameters, rough typical values for an n-channel Si/SiO2 transistor
THICK, DEPTH = 4.0, 1.75          # oxide thickness, trap depth from channel
BARRIER = 3.0                     # oxide band edge above channel Fermi level
BINDING = 2.14                    # trap level below local oxide band edge
M_OX = 0.5                        # tunnelling mass / electron mass
ATTEMPT = 1e13                    # attempt rate, 1/s, same for both sides
V0, T0 = 2.0, 300.0
EPS_OX, EPS_SI = 3.9, 11.7
N_DEP = 3e12                      # depletion charge, 1/cm^2
M_T, M_L = 0.19, 0.916            # silicon transverse, longitudinal masses
PHONON, HUANG_RHYS = 0.06, 5.0    # phonon energy, coupling strength


def filled(energy, mu, kt):
    return expit(-(energy - mu) / kt)


def empty(energy, mu, kt):
    return expit((energy - mu) / kt)


def rates(gc, gg, energy, mu_c, mu_g, kt):
    capture = gc * filled(energy, mu_c, kt) + gg * filled(energy, mu_g, kt)
    emission = gc * empty(energy, mu_c, kt) + gg * empty(energy, mu_g, kt)
    return capture, emission


def ratio(gc, gg, energy, mu_c, mu_g, kt):
    capture, emission = rates(gc, gg, energy, mu_c, mu_g, kt)
    return emission / capture


def wave_number(mass):
    """sqrt(2 m*)/hbar in 1/(nm sqrt(eV))."""
    return np.sqrt(2 * mass * MASS * EV) / HBAR * 1e-7


def exponent(energy, volt, start, stop, mass=M_OX):
    """Closed WKB exponent of a trapezoidal barrier."""
    u1 = BARRIER - volt * start / THICK - energy
    u2 = BARRIER - volt * stop / THICK - energy
    return (4 / 3) * wave_number(mass) * THICK / volt * (u1**1.5 - u2**1.5)


def trap_level(volt):
    return BARRIER - BINDING - volt * DEPTH / THICK


def couplings(energy, volt, depth=DEPTH, mass=M_OX):
    return (ATTEMPT * np.exp(-exponent(energy, volt, 0, depth, mass)),
            ATTEMPT * np.exp(-exponent(energy, volt, depth, THICK, mass)))


def device_ratio(volt, temp):
    level = trap_level(volt)
    gc, gg = couplings(level, volt)
    return ratio(gc, gg, level, 0.0, -volt, KB * temp)


# ---- Test 1: exact quantum dynamics, units hbar = kT = 1, level at zero
n_lead, half_band, time = 900, 10.0, 120.0
test_gc, test_gg = 0.02, 0.01
lead = np.linspace(-half_band, half_band, n_lead)
spacing = lead[1] - lead[0]
ham = np.diag(np.concatenate(([0.0], lead, lead)))
ham[0, 1:n_lead + 1] = np.sqrt(test_gc * spacing / (2 * np.pi))
ham[0, n_lead + 1:] = np.sqrt(test_gg * spacing / (2 * np.pi))
ham[1:, 0] = ham[0, 1:]
vals, vecs = eigh(ham)
prob = np.abs((vecs[0] * np.exp(-1j * vals * time)) @ vecs.T)**2
survival = prob[0]
decay = -np.log(survival) / time


def quantum_rates(mu_c, mu_g):
    occupied = np.concatenate((filled(lead, mu_c, 1), filled(lead, mu_g, 1)))
    stationary = prob[1:] @ occupied / (1 - survival)
    return decay * stationary, decay * (1 - stationary)


# tolerance: corrections of order (level width)/kT = 0.03
q_capture, q_emission = quantum_rates(1.0, -1.5)
m_capture, m_emission = rates(test_gc, test_gg, 0.0, 1.0, -1.5, 1.0)
assert abs(q_capture / m_capture - 1) < 0.03
assert abs(q_emission / m_emission - 1) < 0.03
q_ratio = q_emission / q_capture
share_c = test_gc * filled(0, 1.0, 1) / m_capture
average = share_c * np.exp(-1.0) + (1 - share_c) * np.exp(1.5)
assert abs(q_ratio / average - 1) < 0.04
assert np.exp(-1.0) < q_ratio < np.exp(1.5)
z_capture, z_emission = quantum_rates(-1.0, -1.0)
q_zero = z_emission / z_capture
assert abs(q_zero / np.e - 1) < 0.04

# ---- Worked example
kt = KB * T0
level = trap_level(V0)
gc, gg = couplings(level, V0)
rho = gg / gc
fc, fg = filled(level, 0, kt), filled(level, -V0, kt)
capture, emission = rates(gc, gg, level, 0, -V0, kt)
r_main = emission / capture
boltz = np.exp(level / kt)
assert abs((boltz + rho * (1 + boltz)) / r_main - 1) < 1e-10

# ---- Test 2: telegraph trace from random offers of reservoir states
rng = np.random.default_rng(7)
n_try = 600000
clock = np.cumsum(rng.exponential(1 / (gc + gg), n_try))
from_gate = rng.random(n_try) < gg / (gc + gg)
state = rng.random(n_try) < np.where(from_gate, fg, fc)
jump = np.flatnonzero(state[1:] != state[:-1]) + 1
dwell = np.diff(clock[jump])
after = state[jump][:-1]
sim_filled, sim_empty = dwell[after].mean(), dwell[~after].mean()
assert abs(sim_empty * capture - 1) < 0.02
assert abs(sim_filled * emission - 1) < 0.02
gate_share = gg * (1 - fg) / emission
gate_jump, up = from_gate[jump], state[jump]
assert abs(gate_jump[~up].mean() - gate_share) < 0.01
net_rate = gc * gg / (gc + gg) * (fc - fg)
sim_net = (np.sum(gate_jump & ~up) - np.sum(gate_jump & up)) / clock[-1]
assert abs(sim_net / net_rate - 1) < 0.02

# ---- Test 3: barrier exponents against quadrature
for lo, hi in ((0, DEPTH), (DEPTH, THICK)):
    numeric = quad(lambda s: 2 * wave_number(M_OX) * np.sqrt(
        BARRIER - V0 * s / THICK - level), lo, hi)[0]
    assert abs(numeric / exponent(level, V0, lo, hi) - 1) < 1e-9


# ---- Test 4: slope in trap energy at fixed couplings, both reservoirs active
def slope_factor(g, f1, f2):
    p = g * f1 + (1 - g) * f2
    return 1 - g * (1 - g) * (f1 - f2)**2 / (p * (1 - p))


h = 1e-5
for e_test, g_test in ((0.01, 0.3), (-0.03, 0.6), (0.05, 0.8)):
    args = (0.03, -0.04, kt)
    numeric = kt * (np.log(ratio(g_test, 1 - g_test, e_test + h, *args))
                    - np.log(ratio(g_test, 1 - g_test, e_test - h, *args))) / (2 * h)
    formula = slope_factor(g_test, filled(e_test, 0.03, kt),
                           filled(e_test, -0.04, kt))
    assert abs(numeric - formula) < 1e-6 and formula < 1
g_main = gc / (gc + gg)
factor_main = slope_factor(g_main, fc, fg)

# ---- Test 5: slope in gate voltage, including the change of the barriers
u_channel, u_gate = BARRIER - level, BARRIER - V0 - level
dlnrho = (-np.log(rho) + 2 * wave_number(M_OX) * (
    DEPTH * np.sqrt(u_channel) - (THICK - DEPTH) * np.sqrt(u_gate))) / V0
p_main = g_main * fc + (1 - g_main) * fg
slope_v = (-g_main * fc * (1 - fc) * DEPTH / (THICK * kt)
           + (1 - g_main) * fg * (1 - fg) * (1 - DEPTH / THICK) / kt
           + g_main * (1 - g_main) * (fc - fg) * dlnrho) / (p_main * (1 - p_main))
h = 1e-4
numeric = (np.log(device_ratio(V0 + h, T0))
           - np.log(device_ratio(V0 - h, T0))) / (2 * h)
assert abs(numeric / slope_v - 1) < 1e-4
apparent_depth = -kt * THICK * slope_v

# ---- Test 6: cold limit inside the bias window is the coupling ratio
assert abs(device_ratio(V0, 10.0) / rho - 1) < 1e-5


# ---- Size of neglected effects
def channel(volt, temp):
    """Density, lowest subband from Fermi level, Fermi level from band edge."""
    field = volt * STATVOLT / (THICK * 1e-7)
    density = EPS_OX * field / (4 * np.pi * CHARGE) - N_DEP
    dos = 2 * M_T * MASS / (np.pi * HBAR**2) * EV
    bottom = -KB * temp * np.log(np.expm1(density / (dos * KB * temp)))
    well = 4 * np.pi * CHARGE * (N_DEP + density / 2) / EPS_SI
    rise = ((HBAR**2 / (2 * M_L * MASS))**(1 / 3)
            * (9 * np.pi * CHARGE * well / 8)**(2 / 3)) / EV
    return density, bottom, rise - bottom


density, bottom, fermi_rise = channel(V0, T0)
for volt in (1.8, 1.9, 2.0):
    assert trap_level(volt) > channel(volt, T0)[1]
for temp in (150.0, 77.0):
    assert level > channel(V0, temp)[1]
drift = (channel(V0 + 0.05, T0)[2] - channel(V0 - 0.05, T0)[2]) / 0.1
image = CHARGE**2 / (4 * EPS_OX * (THICK - DEPTH) * 1e-7) / EV
light = couplings(level, V0, mass=0.4)
shallow = couplings(level, V0, depth=1.25)
r_shallow = ratio(*shallow, level, 0, -V0, kt)

# Lattice relaxation: one displaced oscillator mode, thermal overlaps
size, keep = 120, 80
raise_op = np.diag(np.sqrt(np.arange(1, size)), -1)
overlap = expm(np.sqrt(HUANG_RHYS) * (raise_op - raise_op.T))**2
boltz_ph = np.exp(-PHONON / kt)
thermal = (1 - boltz_ph) * boltz_ph**np.arange(keep)


def lattice_weight(k):
    """Probability that the lattice takes up k quanta in a transition."""
    line = np.diagonal(overlap[:keep, :keep], offset=-k)
    return line @ thermal[max(0, -k):][:len(line)]


ph_c, ph_g = np.zeros(2), np.zeros(2)     # (capture, emission) per reservoir
for k in range(-40, 16):
    energy = level + k * PHONON           # energy of the reservoir state
    take, give = lattice_weight(k), lattice_weight(-k)
    side_c, side_g = couplings(energy, V0)
    if energy >= bottom:
        ph_c += side_c * np.array([take * filled(energy, 0, kt),
                                   give * empty(energy, 0, kt)])
    ph_g += side_g * np.array([take * filled(energy, -V0, kt),
                               give * empty(energy, -V0, kt)])
# channel alone must still obey detailed balance at the relaxed level
assert abs(ph_c[1] / ph_c[0] / boltz - 1) < 1e-6
ph_capture, ph_emission = ph_c + ph_g
r_phonon = ph_emission / ph_capture

# ---- Output
print(f"Quantum test, bias: ratio exact {q_ratio:.4f}, formula {average:.4f}")
print(f"Quantum test, no bias: ratio exact {q_zero:.4f}, formula {np.e:.4f}")
print(f"Oxide thickness {THICK} nm, trap depth {DEPTH} nm")
print(f"Barrier {BARRIER} eV, trap binding {BINDING} eV, mass {M_OX} m")
print(f"Attempt rate {ATTEMPT:.0e} 1/s, V = {V0} V, T = {T0:.0f} K")
print(f"kT = {1e3*kt:.2f} meV, oxide field {V0/THICK*10:.2f} MV/cm")
print(f"Trap level from channel Fermi level {1e3*level:.2f} meV")
print(f"WKB exponent to channel {exponent(level, V0, 0, DEPTH):.3f}")
print(f"WKB exponent to gate {exponent(level, V0, DEPTH, THICK):.3f}")
print(f"Gamma_c = {gc:.4e} 1/s, Gamma_g = {gg:.4e} 1/s")
print(f"rho = Gamma_g/Gamma_c = {rho:.4f}")
print(f"f_c = {fc:.4f}, f_g = {fg:.2e}, filled fraction {p_main:.4f}")
print(f"tau_c = {1e3/capture:.4f} ms, tau_e = {1e3/emission:.4f} ms")
print(f"Simulated tau_c = {1e3*sim_empty:.4f} ms, tau_e = {1e3*sim_filled:.4f} ms")
print(f"Ratio R = {r_main:.4f}, channel Boltzmann factor {boltz:.4f}")
print(f"Share of emissions that go to the gate {gate_share:.4f}")
print(f"Net rate through trap {net_rate:.4e} 1/s = {net_rate*sc.e*1e15:.4f} fA")
print(f"kT dlnR/dE at fixed couplings {factor_main:.4f}")
for volt in (1.8, 1.9, 2.0):
    e_v = trap_level(volt)
    c_v, g_v = couplings(e_v, volt)
    print(f"V = {volt} V: E = {1e3*e_v:.2f} meV, rho = {g_v/c_v:.4f}, "
          f"R = {device_ratio(volt, T0):.4f}, Boltzmann {np.exp(e_v/kt):.4f}")
for temp in (300.0, 150.0, 77.0):
    r_t = device_ratio(V0, temp)
    print(f"T = {temp:.0f} K: R = {r_t:.4f}, Boltzmann "
          f"{np.exp(level/(KB*temp)):.4f}, apparent Fermi level "
          f"{1e3*(level - KB*temp*np.log(r_t)):.2f} meV")
print(f"dln(rho)/dV = {dlnrho:.4f} 1/V, dlnR/dV = {slope_v:.4f} 1/V")
print(f"Channel-only dlnR/dV = {-DEPTH/(THICK*kt):.4f} 1/V")
print(f"Apparent depth {apparent_depth:.4f} nm, true depth {DEPTH} nm")
print(f"Depth 1.25 nm, same E: rho = {shallow[1]/shallow[0]:.3e}, R = {r_shallow:.4f}")
print(f"Mass 0.4 m instead: rho = {light[1]/light[0]:.4f}")
print(f"Depletion charge {N_DEP:.1e} 1/cm2, channel density {density:.3e} 1/cm2")
print(f"Lowest subband (one-subband estimate) {1e3*bottom:.1f} meV")
print(f"Channel Fermi level above Si band edge {1e3*fermi_rise:.0f} meV")
print(f"Its drift {1e3*drift:.0f} meV/V; trap shift {1e3*DEPTH/THICK:.0f} meV/V")
print(f"Level width / kT = {HBAR*(gc+gg)/(kt*EV):.2e}")
print(f"Image-force energy at trap, metal gate side {1e3*image:.0f} meV")
print(f"Phonon {1e3*PHONON:.0f} meV, Huang-Rhys factor {HUANG_RHYS:.0f}, "
      f"relaxation {PHONON*HUANG_RHYS:.2f} eV")
print(f"Zero-phonon weight {lattice_weight(0):.4f}")
print(f"With phonons: tau_c = {1e3/ph_capture:.3f} ms, "
      f"tau_e = {1e3/ph_emission:.3f} ms, R = {r_phonon:.3f}")
print("finished without a failed check")
```

Output:

```
Quantum test, bias: ratio exact 0.8256, formula 0.8242
Quantum test, no bias: ratio exact 2.6970, formula 2.7183
Oxide thickness 4.0 nm, trap depth 1.75 nm
Barrier 3.0 eV, trap binding 2.14 eV, mass 0.5 m
Attempt rate 1e+13 1/s, V = 2.0 V, T = 300 K
kT = 25.85 meV, oxide field 5.00 MV/cm
Trap level from channel Fermi level -15.00 meV
WKB exponent to channel 20.331
WKB exponent to gate 20.364
Gamma_c = 1.4798e+04 1/s, Gamma_g = 1.4328e+04 1/s
rho = Gamma_g/Gamma_c = 0.9682
f_c = 0.6411, f_g = 4.50e-34, filled fraction 0.3257
tau_c = 0.1054 ms, tau_e = 0.0509 ms
Simulated tau_c = 0.1053 ms, tau_e = 0.0509 ms
Ratio R = 2.0700, channel Boltzmann factor 0.5598
Share of emissions that go to the gate 0.7296
Net rate through trap 4.6670e+03 1/s = 0.7477 fA
kT dlnR/dE at fixed couplings 0.5323
V = 1.8 V: E = 72.50 meV, rho = 0.5545, R = 26.2305, Boltzmann 16.5176
V = 1.9 V: E = 28.75 meV, rho = 0.7318, R = 5.9977, Boltzmann 3.0407
V = 2.0 V: E = -15.00 meV, rho = 0.9682, R = 2.0700, Boltzmann 0.5598
T = 300 K: R = 2.0700, Boltzmann 0.5598, apparent Fermi level -33.81 meV
T = 150 K: R = 1.5849, Boltzmann 0.3133, apparent Fermi level -20.95 meV
T = 77 K: R = 1.1735, Boltzmann 0.1043, apparent Fermi level -16.06 meV
dln(rho)/dV = 2.8123 1/V, dlnR/dV = -6.9558 1/V
Channel-only dlnR/dV = -16.9233 1/V
Apparent depth 0.7193 nm, true depth 1.75 nm
Depth 1.25 nm, same E: rho = 1.782e-05, R = 0.5598
Mass 0.4 m instead: rho = 0.9715
Depletion charge 3.0e+12 1/cm2, channel density 7.776e+12 1/cm2
Lowest subband (one-subband estimate) -44.8 meV
Channel Fermi level above Si band edge 225 meV
Its drift 87 meV/V; trap shift 438 meV/V
Level width / kT = 7.42e-10
Image-force energy at trap, metal gate side 41 meV
Phonon 60 meV, Huang-Rhys factor 5, relaxation 0.30 eV
Zero-phonon weight 0.0164
With phonons: tau_c = 3.111 ms, tau_e = 0.296 ms, R = 10.514
finished without a failed check
```
